**Slowest relaxation of a low-barrier macrospin**

For a moment with energy \(\Delta kT\sin^2\theta\) and \(0<\Delta\ll1\), the slowest nonzero relaxation rate is \(2D(1-2\Delta/5)\) to first order; \(\theta\) is the angle to the easy axis and \(D\) the rotational diffusion constant. The program solves the axial Fokker-Planck equation by finite volumes and asserts the coefficients \(-2/5\) and \(48/875\) of the rate and \(-2/25\) of the mode shape. A spherical-harmonic calculation asserts that, at \(\Delta=0.2\) and for three values of the damping, precession leaves the axial rate unchanged and does not bring the transverse rate below it. An upper bound on the axial rate, and lower bounds on the precession-free rates of modes that start from \(l=2\), are asserted for four values of \(\Delta\) up to 1. A simulation of the stochastic spin equation at \(\Delta=1\) gives \(1.354D\) against \(1.306D\) from the diffusion equation; the 4% difference lies within the asserted tolerance of \(0.07D\), which allows for sampling error and the finite time step. For the 10 nm example disc the output shows a relaxation time of 0.426 ns from the first-order rate and 0.425 ns numerically, against 0.392 ns for free diffusion. The remaining lines estimate some of the effects that the model neglects. The line on nonuniform modes counts only the lowest pair; all such modes together remove about 9% of the moment at the assumed exchange stiffness, which is comparable to the effect of the barrier on the rate.

## Program and output

```python
# Result under test: a classical macrospin with energy Delta*kT*(1-x^2),
# x = cosine of the angle to the easy axis, 0 < Delta << 1, has slowest
# nonzero relaxation rate 2*D*(1 - 2*Delta/5) to first order in Delta.
# D     : rotational diffusion constant, alpha*gamma*kT/((1+alpha^2)*moment)
# alpha : Gilbert damping; gamma : gyromagnetic ratio
# Rates inside the tests are in units of D, energies in units of kT.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import elliprd


def axial_modes(delta, cells=1000):
    """Finite-volume Fokker-Planck modes that depend on x only."""
    h = 2.0 / cells
    x = -1 + h * (np.arange(cells) + 0.5)
    edge = -1 + h * np.arange(1, cells)
    w = np.exp(delta * x**2)
    flux = (1 - edge**2) * np.exp(delta * edge**2) / h**2
    diag = np.zeros(cells)
    diag[:-1] += flux
    diag[1:] += flux
    off = -flux / np.sqrt(w[:-1] * w[1:])
    rates, vec = eigh_tridiagonal(diag / w, off, select='i',
                                  select_range=(0, 2))
    mode = vec[:, 1] / np.sqrt(w)
    p3 = (5 * x**3 - 3 * x) / 2
    admixture = (7 * np.sum(mode * p3)) / (3 * np.sum(mode * x))
    bound = np.sum(w * (1 - x**2)) / np.sum(w * x**2)
    return rates, admixture, bound


def relaxation_matrix(k=(0, 0, 0), field=(0, 0, 0), k4=0.0,
                      inv_alpha=0.0, lmax=12):
    """Minus the backward generator in spherical harmonics, for energy
    sum k_i n_i^2 - field.n + k4 (1-n_z^2)^2; inv_alpha=0: no precession."""
    states = [(l, m) for l in range(lmax + 5) for m in range(-l, l + 1)]
    index = {s: i for i, s in enumerate(states)}
    size = len(states)
    ell = np.array([s[0] for s in states])
    emm = np.array([s[1] for s in states])
    raising = np.zeros((size, size), complex)
    nz = np.zeros((size, size), complex)
    for (l, m), i in index.items():
        if m < l:
            raising[index[(l, m + 1)], i] = np.sqrt(l*(l+1) - m*(m+1))
        if (l + 1, m) in index:
            j = index[(l + 1, m)]
            nz[i, j] = nz[j, i] = np.sqrt(((l+1)**2 - m**2)
                                          / ((2*l+1) * (2*l+3)))
    lx = (raising + raising.conj().T) / 2
    ly = (raising - raising.conj().T) / 2j
    lz = np.diag(emm).astype(complex)
    nx = -1j * (ly @ nz - nz @ ly)
    ny = 1j * (lx @ nz - nz @ lx)
    free = (ell * (ell + 1)).astype(float)
    one = np.eye(size)
    total = np.diag(free).astype(complex)
    for axis, (n, ang) in enumerate(((nx, lx), (ny, ly), (nz, lz))):
        slope = 2 * k[axis] * n - field[axis] * one
        if axis == 2 and k4 != 0:
            slope = slope - 4 * k4 * (nz - nz @ nz @ nz)
        gradient = n - (free[:, None] * n - n * free[None, :]) / 2
        total += slope @ (gradient + 1j * inv_alpha * ang)
    keep = ell <= lmax
    return total[np.ix_(keep, keep)], emm[keep]


def sector_rates(delta, m, inv_alpha=0.0, lmax=12):
    matrix, emm = relaxation_matrix((0, 0, -delta), inv_alpha=inv_alpha,
                                    lmax=lmax)
    pick = emm == m
    return np.sort(np.linalg.eigvals(matrix[np.ix_(pick, pick)]).real)


def slowest(**options):
    matrix, _ = relaxation_matrix(**options)
    return np.sort(np.linalg.eigvals(matrix).real)[1]


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1], a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def langevin_rate(delta, alpha, spins=60000, dt=0.005, half=80):
    """Decay rate of the mean axial moment from the stochastic spin equation."""
    rng = np.random.default_rng(7)
    n = np.zeros((3, spins))
    n[2] = 1.0
    noise = np.sqrt(2 * alpha**2 / (1 + alpha**2) * dt)

    def increment(spin, kick):
        total = kick.copy()
        total[2] += 2 * delta * spin[2] * dt
        torque = cross(spin, total)
        return -(torque + alpha * cross(spin, torque)) / alpha

    means = []
    for step in range(2 * half):
        kick = noise * rng.standard_normal((3, spins))
        first = increment(n, kick)
        second = increment(n + first, kick)
        n = n + (first + second) / 2
        n /= np.sqrt(np.sum(n**2, axis=0))
        if step + 1 in (half, 2 * half):
            means.append(n[2].mean())
    return np.log(means[0] / means[1]) / (half * dt)


# ---- coefficients of the expansion, from numerical spectra
s = 0.05
plus, mix_plus, _ = axial_modes(s)
minus, mix_minus, _ = axial_modes(-s)
zero, _, _ = axial_modes(0.0)
c1 = (plus[1] - minus[1]) / (4 * s)
c2 = (plus[1] + minus[1] - 2 * zero[1]) / (4 * s**2)
mix = (mix_plus - mix_minus) / (2 * s)
t1 = (sector_rates(s, 1)[0] - sector_rates(-s, 1)[0]) / (4 * s)
assert abs(zero[1] - 2) < 1e-5
assert abs(c1 + 2 / 5) < 1e-3
assert abs(c2 - 48 / 875) < 1e-3
assert abs(mix + 2 / 25) < 1e-3
assert abs(t1 - 1 / 5) < 1e-3
print(f"axial rate/2D, coefficient of Delta: {c1:.5f}")
print(f"axial rate/2D, coefficient of Delta^2: {c2:.5f}")
print(f"P3 admixture per Delta: {mix:.5f}")
print(f"transverse rate/2D, coefficient of Delta: {t1:.5f}")

# ---- accuracy of the first-order law, bound from the trial function x
print("Delta; rate/2D: numerical, first order, second order, trial bound")
for d in (0.1, 0.2, 0.5, 1.0):
    rates, _, bound = axial_modes(d)
    assert bound >= rates[1] - 1e-5
    assert abs(sector_rates(d, 0)[1] - rates[1]) < 1e-4
    assert rates[2] >= 6 * np.exp(-d)
    assert sector_rates(d, 1)[1] >= 6 * np.exp(-d)
    assert sector_rates(d, 2)[0] >= 6 * np.exp(-d)
    first = 1 - 2 * d / 5
    second = first + 48 * d**2 / 875
    assert abs(rates[1] / 2 - first) < 0.07 * d**2
    print(f"  {d:.1f}: {rates[1]/2:.5f} {first:.5f} {second:.5f} "
          f"{bound/2:.5f}")

# ---- precession leaves the axial mode alone and never slows m = 1
delta = 0.2
axial = axial_modes(delta)[0][1]
still = sector_rates(delta, 1)[0]
print(f"Delta=0.2, lowest m=1 rate/D, no precession: {still:.4f}")
for a in (1.0, 0.1, 0.01):
    moving = sector_rates(delta, 1, 1 / a, lmax=20)[0]
    assert moving >= still - 1e-8 and moving > axial
    assert abs(sector_rates(delta, 0, 1 / a)[1] - axial) < 1e-4
    print(f"  with precession, alpha={a:g}: {moving:.4f}")

# ---- stochastic spin dynamics against the diffusion equation
simulated = langevin_rate(1.0, 0.5)
reference = axial_modes(1.0)[0][1]
# tolerance: about 1 per cent sampling error plus finite time step
assert abs(simulated - reference) < 0.07
print(f"Delta=1, alpha=0.5, rate/D: simulated {simulated:.3f}, "
      f"diffusion {reference:.3f}")

# ---- worked example: low-barrier disc, rough Co/Pt-multilayer values
temperature, diameter, thickness = 300.0, 10e-9, 1.2e-9
ms, alpha = 6.0e5, 0.1
gamma = const.physical_constants['electron gyromag. ratio'][0]
kt = const.k * temperature
volume = np.pi * diameter**2 / 4 * thickness
moment = ms * volume
diffusion = alpha * gamma * kt / ((1 + alpha**2) * moment)
first_rate = 2 * diffusion * (1 - 2 * delta / 5)
exact_rate = diffusion * axial
print(f"temperature: {temperature:.0f} K")
print(f"diameter, thickness: {diameter*1e9:.1f}, {thickness*1e9:.1f} nm")
print(f"magnetization: {ms/1e3:.0f} kA/m; damping: {alpha:.2f}")
print(f"Delta: {delta:.2f}; barrier: {delta*kt/const.e*1e3:.2f} meV")
print(f"volume: {volume*1e27:.2f} nm^3; moment: {moment:.3e} A m^2")
print(f"net anisotropy: {delta*kt/volume/1e3:.2f} kJ/m^3")
print(f"thermal field kT/moment: {kt/moment*1e3:.1f} mT")
print(f"D: {diffusion*1e-9:.4f} 1/ns")
print(f"free rate 2D: {2*diffusion*1e-9:.4f} 1/ns")
print(f"first-order rate: {first_rate*1e-9:.4f} 1/ns")
print(f"numerical rate: {exact_rate*1e-9:.4f} 1/ns")
print(f"free relaxation time: {0.5e9/diffusion:.4f} ns")
print(f"first-order relaxation time, 1/rate: {1e9/first_rate:.4f} ns")
print(f"numerical relaxation time: {1e9/exact_rate:.4f} ns")

# ---- neglected effects, as changes of the slowest rate
easy = (0, 0, -delta)
base = slowest(k=easy, inv_alpha=1 / alpha)
assert abs(base - axial) < 1e-4
assert abs(base - slowest(k=easy, inv_alpha=1 / alpha, lmax=9)) < 1e-6


def change(**options):
    return 100 * (slowest(inv_alpha=1 / alpha, **options) / base - 1)


stray = 1e-3
b = moment * stray / kt
print(f"stray field: {stray*1e3:.1f} mT; moment*field/kT: {b:.4f}")
print(f"  across axis, rate change: {change(k=easy, field=(b,0,0)):.3f} %")
print(f"  along axis, rate change: {change(k=easy, field=(0,0,b)):.4f} %")


def demagnetizing(axes):
    sq = np.array(axes)**2
    n = [np.prod(axes) / 3 * elliprd(sq[(i+1) % 3], sq[(i+2) % 3], sq[i])
         for i in range(3)]
    assert abs(sum(n) - 1) < 1e-10
    return n


r, c = diameter * 5e8, thickness * 5e8
shape = const.mu_0 * ms**2 / 2 * volume / kt
oval = demagnetizing((1.01 * r, 0.99 * r, c))
inplane = shape * (oval[1] - oval[0])
print(f"2 % oval outline, in-plane energy/kT: {inplane:.4f}")
print(f"  rate change, all of it added on the short axis (raises mean barrier): {change(k=(0, inplane, -delta)):.3f} %")
k4_density = 5e3
d4 = k4_density * volume / kt
shift4 = change(k=(0, 0, -(delta - d4)), k4=d4)
print(f"fourth-order anisotropy: {k4_density/1e3:.1f} kJ/m^3 = {d4:.3f} kT")
print(f"  rate change at fixed total barrier: {shift4:.3f} %")
current, polarization = 1e-7, 0.5
torque = const.hbar * polarization * current / (2 * const.e * alpha * kt)
print(f"read current: {current*1e6:.2f} uA; polarization: {polarization}")
print(f"  equivalent axial moment*field/kT: {torque:.4f}")
# an axial damping-like torque acts on axial modes as an axial field
print(f"  rate change: {change(k=easy, field=(0,0,torque)):.3f} %")
hot = 360.0
ratio = hot / temperature
hot_rate = ratio * axial_modes(delta / ratio)[0][1]
print(f"at {hot:.0f} K, fixed magnetization and anisotropy, "
      f"rate change: {100*(hot_rate/axial-1):.1f} %")
disc = demagnetizing((r, r, c))
balance = shape * (disc[2] - disc[0])
print(f"shape energy to be cancelled, with ellipsoid demagnetizing factors: {balance:.2f} kT")
print(f"  1 % error there changes Delta by: {0.01*balance:.3f}")
stiffness = 1e-11
wavenumber = 1.8412 / (diameter / 2)
exchange_field = 2 * stiffness * wavenumber**2 / ms
loss = 2 * kt / (moment * exchange_field)
print(f"exchange stiffness: {stiffness*1e12:.0f} pJ/m; "
      f"lowest nonuniform-mode field: {exchange_field:.2f} T")
print(f"  moment lost to the lowest mode pair: {100*loss:.1f} %")
print(f"spin quantum number: {moment/(const.hbar*gamma):.0f}")
print("tests ok")
```

Printed output:

```
axial rate/2D, coefficient of Delta: -0.40000
axial rate/2D, coefficient of Delta^2: 0.05486
P3 admixture per Delta: -0.08000
transverse rate/2D, coefficient of Delta: 0.20001
Delta; rate/2D: numerical, first order, second order, trial bound
  0.1: 0.96055 0.96000 0.96055 0.96068
  0.2: 0.92218 0.92000 0.92219 0.92272
  0.5: 0.81352 0.80000 0.81371 0.81672
  1.0: 0.65314 0.60000 0.65486 0.66488
Delta=0.2, lowest m=1 rate/D, no precession: 2.0830
  with precession, alpha=1: 2.0915
  with precession, alpha=0.1: 3.0913
  with precession, alpha=0.01: 11.9523
Delta=1, alpha=0.5, rate/D: simulated 1.354, diffusion 1.306
temperature: 300 K
diameter, thickness: 10.0, 1.2 nm
magnetization: 600 kA/m; damping: 0.10
Delta: 0.20; barrier: 5.17 meV
volume: 94.25 nm^3; moment: 5.655e-20 A m^2
net anisotropy: 8.79 kJ/m^3
thermal field kT/moment: 73.2 mT
D: 1.2770 1/ns
free rate 2D: 2.5540 1/ns
first-order rate: 2.3497 1/ns
numerical rate: 2.3552 1/ns
free relaxation time: 0.3915 ns
first-order relaxation time, 1/rate: 0.4256 ns
numerical relaxation time: 0.4246 ns
stray field: 1.0 mT; moment*field/kT: 0.0137
  across axis, rate change: 1.010 %
  along axis, rate change: 0.0020 %
2 % oval outline, in-plane energy/kT: 0.0120
  rate change, all of it added on the short axis (raises mean barrier): -0.132 %
fourth-order anisotropy: 5.0 kJ/m^3 = 0.114 kT
  rate change at fixed total barrier: -0.655 %
read current: 0.10 uA; polarization: 0.5
  equivalent axial moment*field/kT: 0.0397
  rate change: 0.017 %
at 360 K, fixed magnetization and anisotropy, rate change: 21.6 %
shape energy to be cancelled, with ellipsoid demagnetizing factors: 3.89 kT
  1 % error there changes Delta by: 0.039
exchange stiffness: 10 pJ/m; lowest nonuniform-mode field: 4.52 T
  moment lost to the lowest mode pair: 3.2 %
spin quantum number: 3045
tests ok
```
